# Surface energy and charge compensation of Tasker type 3 polar slabs, part 2

We ask which change of the outer planes' charge stops the surface energy of a polar ionic slab from growing with thickness. The slab consists of rigid point ions, is infinite along its planes, and has vacuum on both sides and no applied field. Units are Gaussian.

Planes are counted from the bottom. Plane $i$ has height $z_i$, lateral position $\boldsymbol\tau_i$ and one ion of charge $q_i=\pm q$ per cell of area $A$. The potential at an ion site due to the other ions of a plane of unit charges, together with a uniform background in the plane that neutralizes it, is $\Phi_s$ (printed as Phi_0 in the computed results). Different planes are coupled by $W_{ij}=W(\boldsymbol\tau_i-\boldsymbol\tau_j,z_i-z_j)$, with

$$
W(\mathbf r,z)=\frac{2\pi}{A}\sum_{\mathbf G\neq0}\frac{\cos(\mathbf G\cdot\mathbf r)}{G}\,e^{-G|z|},
$$

where $\mathbf G$ are the reciprocal vectors of a plane and $G_1$ is the length of the shortest.

$U_N$ is the energy per area of the laterally averaged field, and $V_N$ the averaged potential drop from the bottom plane to the top plane. Going upward, each plane raises this field by $4\pi$ times its charge density. In the bulk with zero mean field, its values in the gaps $R_1$ and $R_2$ are

$$
F_1=\frac{4\pi\sigma R_2}{c},\qquad F_2=-\frac{4\pi\sigma R_1}{c}.
$$

The dipole moment per volume of a bilayer is $P=\sigma R_1/c$. The surface energy, averaged over the two faces, is

$$
\gamma_N=\frac{\pi\sigma^2R_1^2}{c}\,N+\gamma_0+\frac{D_N}{2A},\qquad \gamma_0=-\frac{C}{2A}.
$$

Here $C$ is the sum of $q_iq_jW_{ij}$ over all bulk pairs separated by one cut through an $R_2$ gap, and $D_N$ the sum over pairs with one partner below and the other above the whole slab.

The opening argument supposed that the outer positive plane must be reduced from $\sigma$ to $\sigma-\delta$ to leave no mean field in the interior. Dimensions and symmetry gave $\delta=\sigma g(R_1/c)$ with

$$
g(x)+g(1-x)=1,\qquad g(\tfrac12)=\tfrac12 ,
$$

but left $g$ for unequal gaps open.

## The compensating charge and the rock-salt (111) surface

The slab has $N$ bilayers, each a plane $+\sigma$ below a plane $-\sigma$ at the distance $R_1$, with gaps $R_2$ between bilayers and $c=R_1+R_2$. The area per ion in a plane is $A$, and $q=\sigma A$. The energy consists of in-plane terms with the self potential $\Phi_s$, corrugation terms $q_iq_jW_{ij}$ that decay exponentially with the distance of the planes, and the energy of the laterally averaged field. The bulk with zero mean field has the averaged-field energy $u_b=2\pi\sigma^2R_1R_2/c$ per bilayer and area. Relative to it, the surface energy of the slab grows by $\pi\sigma^2R_1^2/c$ per bilayer; its constant part is $\gamma_0$, and $D_N$ is the exponentially small coupling across the whole slab.

Let the bottom plane now carry $\sigma-\delta$ and the top plane $-(\sigma-\delta)$, while all inner planes stay as they are. The slab remains neutral and the field outside remains zero. Above the bottom plane the averaged field is $4\pi(\sigma-\delta)$. The next plane lowers it by $4\pi\sigma$ to $-4\pi\delta$, the following one restores $4\pi(\sigma-\delta)$, and so on. There are $N$ gaps of the first kind but $N-1$ of the second, so

$$
U_N(\delta)=2\pi\left[NR_1(\sigma-\delta)^2+(N-1)R_2\delta^2\right].
$$

Completing the square in the part proportional to $N$ gives

$$
R_1(\sigma-\delta)^2+R_2\delta^2
=c\,\delta^2-2R_1\sigma\delta+R_1\sigma^2
=c\left(\delta-\frac{\sigma R_1}{c}\right)^2+\frac{\sigma^2R_1R_2}{c},
$$

because $R_1\sigma^2-R_1^2\sigma^2/c=\sigma^2R_1R_2/c$. The last term, multiplied by $2\pi$, is $u_b$. With $\delta_0=\sigma R_1/c$, the excess over $N$ bulk bilayers is therefore

$$
U_N(\delta)-Nu_b=2\pi\left[Nc(\delta-\delta_0)^2-R_2\delta^2\right].
$$

The other parts of the energy do not alter the growth. The in-plane terms of the two outer planes change by an amount independent of $N$. Each changed outer plane interacts with the corrugation of the planes behind it through a sum that converges exponentially, and the two changed planes couple to each other by an exponentially small term. The growth thus vanishes if and only if

$$
\delta=\delta_0=\frac{\sigma R_1}{R_1+R_2}.
$$

This is $g(x)=x$ in the notation of the opening argument, and it satisfies $g(x)+g(1-x)=1$. It also equals the dipole moment per volume $P$ of a bilayer. The moment points from the negative to the positive plane, hence outward at the bottom and inward at the top. The charge density added at each face is minus the outward component of this moment: $-\delta_0$ at the bottom, $+\delta_0$ at the top.

Two limits show what the formula means. For $R_1\to0$ each bilayer collapses into a neutral plane, and no compensation is needed. For $R_2\to0$ one finds $\delta_0\to\sigma$: the outer planes have to go entirely, and the planes left behind pair up into neutral ones.

The potential drop across the slab follows from the same fields:

$$
V_N(\delta)=4\pi\left[NR_1(\sigma-\delta)-(N-1)R_2\delta\right]
=4\pi\left[Nc(\delta_0-\delta)+R_2\delta\right].
$$

At $\delta=\delta_0$ it is $4\pi\sigma R_1R_2/c$ for every $N$. It does not vanish, because the slab has one more gap of width $R_1$ than of width $R_2$. The remainder is $F_1R_1$, the difference in averaged potential between neighbouring planes of the bulk itself.

The term $-2\pi R_2\delta^2$ in the excess must not be read as a gain in surface energy. Scaling the charge of an ion is not a physical process with a defined cost, and a real process that supplies $\delta$ has an energy of its own. Let $h(\delta)$ be the sum per area of all contributions that do not grow with $N$, and suppose that it is smooth. Minimizing $2\pi Nc(\delta-\delta_0)^2+h(\delta)$ gives

$$
\delta-\delta_0=-\frac{h'(\delta)}{4\pi Nc}.
$$

If $h'$ is bounded, the charge approaches $\delta_0$ as $1/N$, and the energy still stored in the growing term, of order $N\cdot N^{-2}$, disappears. A thin slab may remain uncompensated. Full compensation is favoured over none when

$$
N>\frac{h(\delta_0)-h(0)}{2\pi c\,\delta_0^2}.
$$

In rock-salt with cubic constant $a$, each (111) plane holds one kind of ion in a triangular lattice with spacing $a/\sqrt2$. The area per ion is $A=\tfrac{\sqrt3}{2}\cdot\tfrac{a^2}{2}=\sqrt3a^2/4$. An ion pair occupies the volume $a^3/4$, so the repeat distance is $c=(a^3/4)/A=a/\sqrt3$. A neighbour of opposite charge is displaced by $(a/2,0,0)$, whose component along $(1,1,1)/\sqrt3$ is $a/(2\sqrt3)=c/2$. The gaps are equal, $R_1=R_2=R=a/(2\sqrt3)$, and

$$
\delta_0=\frac{\sigma}{2}.
$$

The half layer thus comes from the equal spacing and not from polarity as such. With $R_1=0.4\,c$ the charge would be $0.4\,\sigma$ for rigid point ions; in a real crystal with unequal gaps the electron density can add to the dipole moment per volume, and $\delta_0$ shifts with it. The numerical check confirms both values from directly summed Coulomb energies: the change of energy on going from three to four bilayers, taken at three values of $\delta$, defines a parabola whose vertex lies at $\delta/\sigma=0.50000$ and $0.40000$, respectively. Its minimum agrees with the bulk energy from a three-dimensional Ewald sum.

For equal gaps $R^2/c=R/2$, and the growth of the slab's excess energy over the bulk per surface cell, twice $A$ times the growth of $\gamma_N$, is

$$
2A\cdot\frac{\pi\sigma^2R}{2}=\frac{\pi q^2R}{A}.
$$

As an example take a model crystal with $a=5$ Å and $q=e$. Then $A=10.825$ Å$^2$, $R=1.4434$ Å and $\sigma=0.09238\,e/$Å$^2$. With $e^2=14.400$ eV Å,

$$
\frac{\pi e^2R}{A}=\frac{\pi\times14.400\times1.4434}{10.825}\ \text{eV}=6.03\ \text{eV}
$$

per added bilayer. Division by $2A=21.65$ Å$^2$ gives a growth of the surface energy of $0.2786$ eV/Å$^2$, or $4.46$ J/m$^2$, per bilayer. For comparison, the bulk energy per ion pair is

$$
-\frac{1.747565\,e^2}{a/2}=-\frac{1.747565\times14.400}{2.5}\ \text{eV}=-10.07\ \text{eV},
$$

and the planewise sum reproduces the Madelung constant used here. Each added bilayer of the polar slab therefore forfeits more than half of the electrostatic binding it would have in the bulk.

Direct summation gives $\gamma_N=0.25569$, $0.53445$, $0.81304$ and $1.09163$ eV/Å$^2$ for $N=1$ to $4$. The last two steps are both $0.27859$ eV/Å$^2$, the predicted growth. The constant part is $\gamma_0=-0.02274$ eV/Å$^2$. Its sign can be traced. Successive planes are shifted laterally by one third of the sum of the two primitive vectors, so for the six shortest reciprocal vectors $\cos(\mathbf G\cdot\boldsymbol\tau)=-\tfrac12$ between neighbouring planes. Their $W$ is negative to leading order, and the product of the charges is negative too. The coupling across the cut is then positive, a repulsion, and losing it lowers the energy. This concerns the corrugation alone; the attraction between the averaged charges of the planes is in the field energy.

The single bilayer departs slightly from the straight line, which would give $0.27859-0.02274=0.25585$ eV/Å$^2$, or $0.00016$ more than the direct sum. This is the term $D_N$. For $N=1$ its leading pair of planes is three spacings apart. Three shifts make a lattice vector, so the ions lie in register and $W$ is positive, while the charges are opposite. Hence $D_1$ is negative to leading order, as observed.

The potential drop of the uncompensated slab is

$$
\frac{V_N}{N}=4\pi\sigma R=4\pi\times0.09238\times1.4434\times14.400\ \text{V}=24.1\ \text{V}
$$

per bilayer, the factor $14.400$ converting $e/$Å into volts. This value is the averaged drop of unscreened rigid charges, and polarization in a real insulator would reduce it. A drop that grows in proportion to $N$ nevertheless exceeds any fixed cost of charge transfer once the slab is thick enough, so fixed charges on planes at their bulk spacing cannot survive beyond some thickness. In the averaged potential, electrons on the top, negative plane have a higher energy than on the bottom, positive plane. At the ion sites the self and corrugation terms reduce this difference by about $33$ V: the potential at a bottom cation site minus that at a top anion site is $-9.1$, $15.0$ and $39.1$ V for $N=1$, $2$, $3$, so the sign is reversed for the single bilayer and positive from $N=2$ on. Once the difference exceeds the cost of moving an electron from one face to the other, transfer lowers the energy, and it reduces both outer charges, as $\delta>0$ requires. The linear law is thus a statement about rigid charges. In a real slab it shows that the assumed surface cannot persist beyond some thickness, and it is not a prediction of measurable surface energies at large thickness.

With compensation the drop is $2\pi\sigma R=12.06$ V for both $N=2$ and $N=9$. The compensating density is $\delta_0=0.0462\,e/$Å$^2$, half an elementary charge per surface cell. The condition fixes this mean charge but not its carrier. Since the averaged field in an interior gap depends only on the total charge below it, the charge may also be shared among several planes near the face; it is the sum of the changes that counts. Electrons may be transferred, charged species may be adsorbed, or half of the ions may be absent from each outer plane.

The last possibility can be examined ion by ion. Remove every second row of ions from both outer planes. The surface cell then has the area $2A$, with one ion in each outer plane and two in each of the $2N-2$ inner planes. It contains $2(N-1)+1=2N-1$ ion pairs, so with $\varepsilon_b$ the bulk energy per ion pair and $E$ the energy of this doubled cell,

$$
\gamma=\frac{E-(2N-1)\,\varepsilon_b}{4A}.
$$

Here real ions are removed and the reference contains the same number of pairs, so this is a proper electrostatic surface energy. The averaged field contributes nothing to it. At $\delta=\sigma/2$ the field has the magnitude $2\pi\sigma$ in all $2N-1$ gaps, as in the bulk, and $2N-1$ gaps are the share of $N-\tfrac12$ bulk bilayers, the number present per area $A$. What remains comes from the arrangement of the ions within the planes and from the corrugation.

The directly summed values for $N=2$ to $5$ are $0.10706$, $0.10942$, $0.10936$ and $0.10936$ eV/Å$^2$. The growth is gone, and the surface energy settles at $1.75$ J/m$^2$. Even the single uncompensated bilayer, at $0.256$ eV/Å$^2$, costs more than twice as much per face.

The small differences at $N=2$ and $3$ come from a coupling between the two faces. Doubling the period introduces a reciprocal vector of length $G'=G_1/2$, which only the incomplete outer planes contain. They are $(2N-1)R$ apart and carry opposite charges. Inserting the area $2A$ into $W$, keeping $\pm\mathbf G'$ and dividing by $4A$ gives the leading contribution

$$
\Delta\gamma=-\frac{\pi q^2}{2A^2G'}\cos(\mathbf G'\cdot\boldsymbol\tau)\,e^{-G'(2N-1)R},
$$

where $\boldsymbol\tau$ is the lateral offset of the remaining rows. In the slabs summed here the rows are in register for $N=2$, so the cosine is $1$ and $\Delta\gamma$ is negative. For $N=3$ the offset is two thirds of the sum of the primitive vectors, the cosine is $\cos(2\pi/3)=-\tfrac12$, and $\Delta\gamma$ is positive and much smaller. The printed values show this pattern: $0.0023$ below the limit, then $0.00006$ above it.

These energies are for unrelaxed point ions without repulsion. Relaxation, repulsion and the choice of which ions are absent all change the constant, and other arrangements with the same mean charge can have lower energy. With three quarters of the ions absent from each outer plane and one quarter from the plane behind it, so that each remaining outer ion keeps its three neighbours (the octopolar cut), the same point-ion model gives $0.0816$ eV/Å$^2$, or $1.31$ J/m$^2$, again without growth. None of them can restore the linear growth as long as the interior keeps its bulk structure and the outer charge satisfies $\delta=\sigma R_1/c$.

## Computed results

```
cubic constant a = 5.0 angstrom, ion charge q = 1 e
e^2 = 14.3996 eV angstrom
area per ion in a plane A = 10.8253 angstrom^2
plane spacing R1 = R2 = 1.4434 angstrom
bilayer repeat c = 2.8868 angstrom
plane charge density sigma = 0.09238 e/angstrom^2
self potential Phi_0 times sqrt(A) = -3.921032 (no unit)
Madelung constant, Ewald = 1.747565 (no unit)
Madelung constant, Evjen cubes = 1.747565 (no unit)
Madelung constant, (111) planes = 1.747565 (no unit)
bulk energy per ion pair = -10.0657 eV
largest direct-planewise difference = 2.8e-07 q^2/a
Uncompensated slab, direct sum:
 N=1: gamma = 0.25569 eV/angstrom^2, potential drop = 24.127 V
 N=2: gamma = 0.53445 eV/angstrom^2, potential drop = 48.254 V
 N=3: gamma = 0.81304 eV/angstrom^2, potential drop = 72.381 V
 N=4: gamma = 1.09163 eV/angstrom^2, potential drop = 96.507 V
growth per bilayer and surface cell, direct = 6.0317 eV
growth per bilayer and surface cell, formula = 6.0317 eV
growth of gamma per bilayer = 0.27859 eV/angstrom^2
growth of gamma per bilayer = 4.464 J/m^2
constant gamma_0 = -0.02274 eV/angstrom^2
compensating delta/sigma, rock-salt, direct = 0.50000 (no unit)
compensating delta = 0.04619 e/angstrom^2
unequal gaps: R1/c = 0.40, direct delta/sigma = 0.40000
compensated potential drop, N=2: 12.063 V
compensated potential drop, N=9: 12.063 V
Missing-row slab (half the ions absent in each outer plane):
 N=2: gamma = 0.10706 eV/angstrom^2
 N=3: gamma = 0.10942 eV/angstrom^2
 N=4: gamma = 0.10936 eV/angstrom^2
 N=5: gamma = 0.10936 eV/angstrom^2
missing-row gamma, N=5 = 1.752 J/m^2
```
